# Potential farthest from a charged defect in a periodic cell: verification in Python

```python
"""
Result under test: a point charge +e in a periodic cube of edge L, in a medium of
relative permittivity eps, with a uniform neutralizing background and zero cell
average of the potential, has at the cube corner (L/2, L/2, L/2) the potential
    phi = v_c * e / (4 pi eps0 eps L),   v_c = about -0.80194,
which is the lowest potential in the cell and is not zero.
Symbols: v = potential in units of e/(4 pi eps0 eps L); theta = periodic heat
kernel in one dimension; kappa = inverse length of short-range screening;
sigma = standard deviation of a Gaussian charge in each direction.
Independent road: finite-difference Poisson equation in SI units, extrapolated
to zero grid spacing.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

NM = 1e-9
COULOMB = const.e / (4 * np.pi * const.epsilon_0)      # V m
CORNER = (0.5, 0.5, 0.5)


def grid_potential(n_grid, edge, eps, kappa=0.0):
    """Zero-mean potential (V) of a charge +e on one site of a periodic grid.
    eps holds three principal permittivities; kappa > 0 needs them equal."""
    h = edge / n_grid
    k2 = (2 - 2 * np.cos(2 * np.pi * np.arange(n_grid) / n_grid)) / h**2
    kx, ky, kz = k2[:, None, None], k2[None, :, None], k2[None, None, :]
    if kappa > 0:
        total = kx + ky + kz
        total[0, 0, 0] = 1.0
        inverse_eps = 1 / eps[0] + (1 - 1 / eps[0]) * total / (total + kappa**2)
        response = inverse_eps / total
    else:
        total = eps[0] * kx + eps[1] * ky + eps[2] * kz
        total[0, 0, 0] = 1.0
        response = 1 / total
    response[0, 0, 0] = 0.0
    return np.fft.ifftn(const.e / (const.epsilon_0 * h**3) * response).real


def extrapolated(points, edge, eps, kappa=0.0):
    """Grid potentials at fractional points, error orders h^2 and h^4 removed."""
    rows = []
    for n_grid in (24, 48, 96):
        phi = grid_potential(n_grid, edge, eps, kappa)
        rows.append([phi[tuple(int(round(c * n_grid)) for c in p)] for p in points])
    a, b, c = np.array(rows)
    ab, bc = (4 * b - a) / 3, (4 * c - b) / 3
    return (16 * bc - ab) / 15


def theta_direct(x, s):
    n = np.arange(-12, 13)
    return np.sum(np.exp(-np.pi * n**2 * s) * np.cos(2 * np.pi * n * x))


def theta_images(x, s):
    n = np.arange(-12, 13)
    return np.sum(np.exp(-np.pi * (x + n)**2 / s)) / np.sqrt(s)


def theta_product(x, s):
    q = np.exp(-np.pi * s)
    n = np.arange(1, 80)
    return np.prod((1 - q**(2 * n)) * (1 + 2 * q**(2 * n - 1) * np.cos(2 * np.pi * x)
                                      + q**(4 * n - 2)))


def theta(x, s):
    return theta_images(x, s) if s < 1 else theta_direct(x, s)


def heat_integral(point, eps=(1.0, 1.0, 1.0)):
    """Integral of the product of three heat kernels minus one."""
    def integrand(s):
        return np.prod([theta(x, e * s) for x, e in zip(point, eps)]) - 1
    cut = 1 / np.mean(eps)
    return (quad(integrand, 0, cut, epsabs=1e-11, limit=200)[0]
            + quad(integrand, cut, 12 * cut, epsabs=1e-11, limit=200)[0])


m = np.arange(-4, 5)
LATTICE = np.array(np.meshgrid(m, m, m, indexing="ij")).reshape(3, -1).T
NONZERO = LATTICE[np.any(LATTICE != 0, axis=1)]


def split_sum(point):
    """Rapidly convergent form; returns total, real-space and Fourier terms."""
    d = np.linalg.norm(LATTICE - np.array(point), axis=1)
    real_terms = erfc(np.sqrt(np.pi) * d) / d
    n2 = np.sum(NONZERO**2, axis=1)
    fourier = (np.cos(2 * np.pi * NONZERO @ np.array(point))
               * np.exp(-np.pi * n2) / (np.pi * n2))
    return -1 + real_terms.sum() + fourier.sum(), d, real_terms, n2, fourier


# ---- inputs: a model cube; permittivities are rough values typical of GaN
edge = 1.0 * NM
eps_static = 10.0
eps_clamped = 5.0
eps_axes = (9.7, 9.7, 10.6)
sigma = 0.1 * NM
screen_length = 0.05 * NM
carriers = 1e23                                      # m^-3
temperature = 300.0
isotropic = (eps_static,) * 3
unit = COULOMB / (eps_static * edge)

# ---- the heat kernel: three forms agree, and it is least at x = 1/2
for s in (0.3, 0.8, 1.5):
    for x in (0.0, 0.17, 0.5):
        assert abs(theta_direct(x, s) - theta_images(x, s)) < 1e-12
        assert abs(theta_direct(x, s) - theta_product(x, s)) < 1e-12
    profile = [theta_direct(x, s) for x in np.linspace(0, 0.5, 41)]
    assert min(profile) > 0 and np.all(np.diff(profile) < 0)

# ---- the grid solution obeys the discrete Poisson equation
phi24 = grid_potential(24, edge, isotropic)
h24 = edge / 24
laplacian = sum(np.roll(phi24, 1, i) + np.roll(phi24, -1, i) - 2 * phi24
                for i in range(3)) / h24**2
source = np.full(phi24.shape, -const.e / edge**3)
source[0, 0, 0] += const.e / h24**3
residual = -const.epsilon_0 * eps_static * laplacian - source
assert np.max(np.abs(residual)) < 1e-9 * source[0, 0, 0]

# ---- the corner is the farthest point and the minimum of the potential
axis = np.arange(24) / 24
near = np.minimum(axis, 1 - axis)**2
distance2 = near[:, None, None] + near[None, :, None] + near[None, None, :]
assert np.unravel_index(np.argmax(distance2), distance2.shape) == (12, 12, 12)
assert np.unravel_index(np.argmin(phi24), phi24.shape) == (12, 12, 12)

# ---- values at three symmetric points: grid, integral and split sum
points = [(0.5, 0.0, 0.0), (0.5, 0.5, 0.0), CORNER]
grid_values = extrapolated(points, edge, isotropic)
v_values = []
for p, phi_grid in zip(points, grid_values):
    v = split_sum(p)[0]
    assert abs(v - heat_integral(p)) < 1e-8
    assert abs(unit * v - phi_grid) < 2e-5
    v_values.append(v)
v_corner, d, real_terms, n2, fourier = split_sum(CORNER)
phi_corner = unit * v_corner
assert abs(phi_corner - grid_values[2]) < 2e-6
assert abs(phi_corner + 0.116) < 1e-3                # "about" is fair
assert f"{phi_corner:.3f}" == "-0.115"               # but this is the rounding

# ---- the constant -1 removes the cell average of the erfc sum
mean_erfc = quad(lambda r: 4 * np.pi * r * erfc(np.sqrt(np.pi) * r), 0, 8)[0]
assert abs(mean_erfc - 1) < 1e-8

# ---- the offset falls as 1/L
phi_double = extrapolated([CORNER], 2 * edge, isotropic)[0]
assert abs(phi_double - phi_corner / 2) < 2e-6
edge_10mv = edge * abs(phi_corner) / 0.010

# ---- Gaussian charge: explicit Fourier sum against the constant shift
width = sigma / edge
g = np.arange(-13, 14)
gx, gy, gz = np.meshgrid(g, g, g, indexing="ij")
g2 = (gx**2 + gy**2 + gz**2).astype(float)
g2[13, 13, 13] = np.inf
sign = 1 - 2 * ((gx + gy + gz) % 2)
v_gauss = np.sum(sign * np.exp(-2 * np.pi**2 * g2 * width**2) / (np.pi * g2))
assert abs(v_gauss - v_corner - 2 * np.pi * width**2) < 1e-8
shift_width = unit * 2 * np.pi * width**2

# ---- weaker screening at short range: grid against the constant shift
shift_short = (-(1 - 1 / eps_static) * 4 * np.pi * screen_length**2
               * COULOMB / edge**3)
phi_short = extrapolated([CORNER], edge, isotropic, 1 / screen_length)[0]
assert abs(phi_short - phi_corner - shift_short) < 1e-5

# ---- uniaxial permittivity: grid against the heat-kernel integral
phi_axes = COULOMB / edge * heat_integral(CORNER, eps_axes)
assert abs(phi_axes - extrapolated([CORNER], edge, eps_axes)[0]) < 2e-6

# ---- clamped ions, and free carriers around an isolated defect
phi_clamped = COULOMB / (eps_clamped * edge) * v_corner
grid_clamped = extrapolated([CORNER], edge, (eps_clamped,) * 3)[0]
assert abs(phi_clamped - grid_clamped) < 4e-6
far = np.sqrt(3) / 2 * edge
phi_isolated = COULOMB / (eps_static * far)
debye = np.sqrt(const.epsilon_0 * eps_static * const.k * temperature
                / (const.e**2 * carriers))
shift_carriers = phi_isolated * (np.exp(-far / debye) - 1)

# ---- report
first = d < 0.9
print(f"cell edge L = {edge / NM:.2f} nm")
print(f"relative permittivity = {eps_static:.1f}")
print(f"e/(4 pi eps0) = {COULOMB / NM:.5f} V nm")
print(f"potential unit e/(4 pi eps0 eps L) = {unit:.6f} V")
print(f"distance of corner from charge = {far / NM:.4f} nm")
print("Terms of v at the corner (dimensionless):")
print(f"  constant from zero mean = {-mean_erfc:.6f}")
print(f"  nearest {first.sum()} charges = {real_terms[first].sum():.6f}")
print(f"  all farther charges = {real_terms[~first].sum():.6f}")
for shell in (1, 2, 3):
    pick = n2 == shell
    print(f"  Fourier shell n^2={shell}, {pick.sum()} terms = {fourier[pick].sum():.6f}")
print(f"  remaining Fourier terms = {fourier[n2 > 3].sum():.6f}")
print(f"v at corner = {v_corner:.6f}")
print(f"v at edge midpoint (1/2,0,0) = {v_values[0]:.6f}")
print(f"v at face centre (1/2,1/2,0) = {v_values[1]:.6f}")
print(f"potential at corner, formula = {phi_corner:.5f} V")
print(f"potential at corner, Poisson grid = {grid_values[2]:.5f} V")
print(f"potential at corner, three decimals = {phi_corner:.3f} V")
print(f"electron energy at corner = {-phi_corner:.4f} eV")
print(f"isolated charge, same distance = {phi_isolated:.4f} V")
print(f"potential at corner for doubled edge = {phi_double:.5f} V")
print(f"edge for a 10 mV offset = {edge_10mv / NM:.2f} nm")
print("Neglected effects (rough parameters):")
print(f"  clamped-ion permittivity = {eps_clamped:.1f}")
print(f"  corner potential, clamped ions = {phi_clamped:.4f} V")
print(f"  uniaxial permittivities = {eps_axes[0]:.1f}, {eps_axes[2]:.1f}")
print(f"  corner potential, uniaxial = {phi_axes:.5f} V")
print(f"  shift by uniaxial permittivity = {1e3 * (phi_axes - phi_corner):.3f} mV")
print(f"  Gaussian charge width sigma = {sigma / NM:.2f} nm")
print(f"  shift by charge width = {1e3 * shift_width:.2f} mV")
print(f"  short-range screening length = {screen_length / NM:.3f} nm")
print(f"  shift by short-range screening = {1e3 * shift_short:.2f} mV")
print(f"  carrier density = {carriers * 1e-6:.1e} cm^-3")
print(f"  temperature = {temperature:.0f} K")
print(f"  Debye length = {debye / NM:.2f} nm")
print(f"  carrier shift, isolated defect = {1e3 * shift_carriers:.2f} mV")
print("no test failed")
```

Output:

```
cell edge L = 1.00 nm
relative permittivity = 10.0
e/(4 pi eps0) = 1.43996 V nm
potential unit e/(4 pi eps0 eps L) = 0.143996 V
distance of corner from charge = 0.8660 nm
Terms of v at the corner (dimensionless):
  constant from zero mean = -1.000000
  nearest 8 charges = 0.276629
  all farther charges = 0.000468
  Fourier shell n^2=1, 6 terms = -0.082533
  Fourier shell n^2=2, 12 terms = 0.003567
  Fourier shell n^2=3, 8 terms = -0.000068
  remaining Fourier terms = 0.000001
v at corner = -0.801936
v at edge midpoint (1/2,0,0) = -0.095932
v at face centre (1/2,1/2,0) = -0.582522
potential at corner, formula = -0.11548 V
potential at corner, Poisson grid = -0.11548 V
potential at corner, three decimals = -0.115 V
electron energy at corner = 0.1155 eV
isolated charge, same distance = 0.1663 V
potential at corner for doubled edge = -0.05774 V
edge for a 10 mV offset = 11.55 nm
Neglected effects (rough parameters):
  clamped-ion permittivity = 5.0
  corner potential, clamped ions = -0.2310 V
  uniaxial permittivities = 9.7, 10.6
  corner potential, uniaxial = -0.11583 V
  shift by uniaxial permittivity = -0.350 mV
  Gaussian charge width sigma = 0.10 nm
  shift by charge width = 9.05 mV
  short-range screening length = 0.050 nm
  shift by short-range screening = -40.71 mV
  carrier density = 1.0e+17 cm^-3
  temperature = 300 K
  Debye length = 11.95 nm
  carrier shift, isolated defect = -11.62 mV
no test failed
```
